Counting statistics of implanted ions in a nanometre-scale square

**Question**

A wafer 300 mm in diameter is implanted with singly charged ions to an average dose Φ = 10¹³ ions/cm². A fixed square of side L = 20 nm is marked on its surface, far from the wafer's edge. Let N be the total number of ions landing on the wafer, A its area, and n the number landing in the square. N is taken as fixed, so that Φ = N/A. Each ion lands at a point chosen uniformly over A, independently of all the others.

(a) Find the mean of n, first as a formula and then as a number.

(b) Derive the standard deviation of n and its ratio to the mean. Evaluate both, and say what the ratio describes. How does it change with L at fixed dose?

(c) Find the probability distribution of n for a square much smaller than the wafer. What fraction of such squares lie within one standard deviation of the mean, and what fraction receive 30 ions or fewer?

(d) After landing, each ion is scattered sideways, independently of the others and by the same law everywhere. Does the answer to (b) still hold for the final positions?

(e) Suppose instead that the ions arrive in pairs, both members landing at the same point. Find the new relative standard deviation.

(f) In a real device the side lengths and the local dose vary from square to square. Take a standard deviation of 1 nm for each of the two side lengths and 1 percent for the dose, all independent. Find the relative standard deviation of n.

(g) The beam has energy 10 keV, ion mass 75 u and current 1 mA, spread evenly over 10 cm². Discuss whether interaction in flight or charging of the surface could spoil the assumption of independence.

**Model answers**

**(a) The mean**

Let p be the probability that a given ion lands in the square. Since the landing point is uniform over A, p is the ratio of the areas:

p = L²/A

For ion number i, define Xᵢ = 1 if it lands in the square and Xᵢ = 0 if it does not. Then n is the sum of all N of these indicators. Writing E[…] for an average over many repetitions of the implant,

E[Xᵢ] = 1·p + 0·(1 − p) = p

μ = E[n] = Np = N L²/A = Φ L²

With 1 nm = 10⁻⁷ cm, the side is 2×10⁻⁶ cm and the area is 4×10⁻¹² cm². Therefore

μ = (10¹³ cm⁻²)(4×10⁻¹² cm²) = 40 ions

The mean needs uniform landing but not independence, because the average of a sum is the sum of the averages in either case.

**(b) The spread**

Since Xᵢ is either 0 or 1, Xᵢ² = Xᵢ. Its variance is

Var Xᵢ = E[Xᵢ²] − (E[Xᵢ])² = p − p² = p(1 − p)

The variance of a sum is the sum of the variances plus the covariances of all pairs of different ions. For i ≠ j, independence gives E[XᵢXⱼ] = E[Xᵢ]E[Xⱼ] = p², so

Cov(Xᵢ, Xⱼ) = p² − p² = 0

The N variances remain:

σ² = Np(1 − p) = μ(1 − p)

σ/μ = √[μ(1 − p)]/μ = √[(1 − p)/μ]

The factor 1 − p is there because N is fixed. If the square grew to cover the whole target, p would be 1 and the spread would vanish, since all N ions must land somewhere on the target.

Here A = 706.9 cm², so p = 5.66×10⁻¹⁵ and the factor can be dropped:

σ = √40 = 6.3 ions

σ/μ = 1/√40 = 0.158, or about 16 percent

This ratio describes the differences among many nominally identical squares on one wafer. It is not an error in the measured dose: even with N known perfectly, the squares would differ by this much.

Substituting μ = ΦL² gives the dependence on size:

σ/μ = 1/(L√Φ)

At fixed dose, halving the side doubles the relative spread. A 10 nm square receives 10 ions on average with a spread of 31.6 percent, and a 40 nm square receives 160 ions with a spread of 7.9 percent.

**(c) The distribution**

A particular set of n ions lands in the square, and the other N − n miss it, with probability pⁿ(1 − p)ᴺ⁻ⁿ. There are N!/[n!(N − n)!] such sets, so

P(n) = N!/[n!(N − n)!] · pⁿ(1 − p)ᴺ⁻ⁿ

This is the binomial distribution. Its first term is P(0) = (1 − p)ᴺ, and the ratio of neighbouring terms is

P(n + 1)/P(n) = [(N − n)/(n + 1)] · [p/(1 − p)]

Now let p become small while μ = Np stays fixed. For the first term,

ln P(0) = N ln(1 − p) = −Np − Np²/2 − … = −μ − μp/2 − …

which tends to −μ, so P(0) tends to e^(−μ). In the ratio, (N − n)p tends to μ for any fixed n, and 1 − p tends to 1. The ratio therefore tends to μ/(n + 1). Starting from P(0) and multiplying by μ/1, μ/2, and so on up to μ/n gives the Poisson distribution:

P(n) = e^(−μ) μⁿ/n!

For the wafer, with N = 7.069×10¹⁵, the binomial and Poisson probabilities were compared for every count from 0 to 600. They agreed to within the rounding error of the computation, about 2×10⁻¹⁵.

The whole numbers within 6.3 of 40 run from 34 to 46. Summing P(n) over them gives 69.6 percent. Summing from 0 to 30 gives 6.2 percent. About one square in sixteen therefore receives at least a quarter fewer ions than the average.

**(d) Sideways scattering**

Yes. Let g(u) be the probability density of a sideways displacement u, with total integral 1. The density of landing points is 1/A, so the density of final positions at a point r is

∫ (1/A) g(r − r′) d²r′ = 1/A

The integral over g equals 1 provided that the target extends beyond the reach of the scattering on every side of r. The final positions are then still uniform near the square. They are also still independent, because each ion is displaced separately. Both conditions used in (a) and (b) hold, and so do their results.

The answer changes if the square is an opening in a mask. Ions scattered out under the mask are then not replaced by ions scattered in, and the mean count under the opening falls.

A simulation on a small target tests these statements where 1 − p differs visibly from 1. In each of 60000 trials, 640 ions landed on a target of side 80 nm, with the 20 nm square at its centre. The dose is again 10¹³ ions/cm², while p = (20/80)² = 0.0625. The predicted mean is 40 ions and the predicted variance is

40 × (1 − 0.0625) = 37.50 ions²

Without scattering, the simulation gave a mean of 40.00 and a variance of 37.35. With a scattering of 5 nm along each axis it gave 39.98 and 37.08. For nearly normal counts, the standard error of such a variance is about 37.5 × √(2/60000) = 0.22. The second variance is thus about two standard errors low, which is within reasonable sampling scatter. Both values are clearly below 40, as the factor 1 − p requires.

**(e) Arrival in pairs**

There are now N/2 independent pairs. Let k be the number of pairs landing in the square. By the argument of (b), with N replaced by N/2,

E[k] = (N/2)p = μ/2

Var k = (N/2)p(1 − p) = μ(1 − p)/2

Each pair brings two ions, so n = 2k. Doubling a quantity doubles its mean and quadruples its variance:

E[n] = μ

Var n = 4 · μ(1 − p)/2 = 2μ(1 − p)

On the wafer, where p is negligible,

σ/μ = √(2/μ) = √(2/40) = 0.224, or 22.4 percent

The mean is still 40, so a measurement of the average dose would not reveal the pairing. The spread does reveal it. On the small target of (d), the prediction for pairs is a variance of 75.00 ions², and the simulation gave 74.77.

Pairing of this kind can arise when a molecular ion carries two dopant atoms and breaks up at the surface. If the two atoms then scatter apart, the effect is weaker. Let c be the probability that the partner of an atom in the square is also in the square. Each atom has a single partner, so on the wafer the covariances add μc to the variance μ:

σ/μ = √[(1 + c)/μ]

This returns the result of (b) for c = 0 and the result for unseparated pairs for c = 1.

**(f) Varying size and dose**

Let m be the expected count for one particular square, given its actual size and local dose. For that square n follows the Poisson distribution, whose variance equals its mean, so the average of n² is m + m². Now average over all squares. Let the mean of m be μ and its relative standard deviation be δ, so that E[m²] = μ²(1 + δ²). Then

Var n = E[m] + E[m²] − μ² = μ + μ²(1 + δ²) − μ² = μ + μ²δ²

(σ/μ)² = 1/μ + δ²

The first term is the randomness of arrival and the second is the variation in manufacture.

To find δ, write the expected count as

m = μ(1 + s x)(1 + s y)(1 + d z)

Here s = 1/20 = 0.05 is the relative spread of each side and d = 0.01 that of the dose. The variables x, y and z are independent, with mean 0 and variance 1. The mean of m is then μ. Since E[(1 + s x)²] = 1 + s², and similarly for the other factors,

δ² = (1 + s²)²(1 + d²) − 1

With the dose spread alone, δ² = 0.0001 and

σ/μ = √(0.0250 + 0.0001) = 0.1584

With the side spread alone, δ² = 1.0025² − 1 = 0.0050 and

σ/μ = √(0.0250 + 0.0050) = 0.173

With both, the result is 17.35 percent, compared with 15.81 percent for ideal squares. The 1 nm spread in the sides accounts for nearly all of the increase.

A dose error shared by the whole wafer acts differently. It changes the expected count of every square by the same fraction, so it leaves δ unchanged. It alters σ/μ only through the term 1/μ: a dose 1 percent high lowers 17.35 percent to 17.27 percent.

**(g) Interaction in flight and charging**

*Flight.* Each ion carries one elementary charge e, so the number arriving per unit area and time is

F = I/(e × beam area) = 6.24×10¹⁴ ions/(cm² s)

The full dose takes Φ/F = 16.0 ms of exposure. During exposure, the mean interval between hits on the square is

1/(F L²) = 1/(6.24×10¹⁴ × 4×10⁻¹² s⁻¹) = 0.40 ms

The ion speed follows from ½Mv² = 10 keV and is v = √(2 × 10 keV/M) = 1.60×10⁵ m/s, where M is the ion mass. In 0.40 ms an ion covers about 64 m. Successive ions bound for the same square are therefore separated by 64 m on average, far more than a final flight path of a few metres. For a flight path of 3 m, the chance that a given ion shares its flight with another bound for the same square is 1 − e^(−2×3/64), about 9 percent. Such ions therefore have little direct influence on each other. This estimate does not cover ions bound for other places, which are much closer. The density in the beam is F/v = 3.9×10¹³ ions/m³, a spacing of about 30 μm. If this charge were not neutralised, a round beam would have a potential difference I/(4πε₀v) = 56 V between centre and edge, and it would widen by several centimetres over a metre of flight, changing the local dose. The model leaves these forces out and assumes that the beam's charge is neutralised and the arrival is uniform.

*One charge on the surface.* If a landed ion leaves a charge e behind, its repulsion energy with another ion 20 nm away is

e²/(4πε₀L) = 0.072 eV

This is about 7×10⁻⁶ of the beam energy, so a single leftover charge has a negligible effect on where the next ion lands.

*Charge over the whole surface.* The implanted charge per unit area is

eΦ = 1.60 μC/cm²

Suppose that all of it stayed on top of an SiO₂ film with a conducting substrate below, and that all the field lines passed through the film. Gauss's law, with relative permittivity εᵣ = 3.9, gives

field = eΦ/(ε₀εᵣ) = 4.6 MV/cm

Across a film 10 nm thick, this field gives a voltage of about 4.6 V. This is an upper estimate for the ions' own charge, since ions of this energy can travel a distance comparable with the film's thickness before they stop. Even 4.6 V is tiny compared with the 10 kV that accelerated the ions, so their energy would hardly change. Sideways fields from a wide charged area could still shift the landing points, but a shift shared by all the ions near the square leaves their density there unchanged. A shift that varied with position could stretch or compress the pattern of landing points and so change the density. The danger is to the film itself. A good SiO₂ film breaks down at roughly 10 MV/cm, so the field is about half the limit. Incoming ions also eject electrons. Each one that escapes leaves a further positive charge and raises the field. If about 1.2 electrons escaped per ion and no charge leaked away, the field would reach the breakdown limit. In a real film, electrons tunnelling through the oxide carry a current comparable with that of the beam once the field nears 9 to 10 MV/cm, which slows the rise, so this figure marks the onset of danger only roughly. The surface should therefore be neutralised, for instance by supplying slow electrons, and the model assumes that this is done.

Escaping electrons matter for the dose measurement too. The dose is found by integrating the beam current in a collecting cup. If γ electrons escaped from the cup per ion, the charge recorded would be (1 + γ)e per ion and the dose would be overestimated by the factor 1 + γ. The cup must hold its electrons back.

**Comparison with real implants.** The dose, energy, current, beam area and 1 percent dose spread are illustrative values, not the settings of a particular process, and the 1 nm spread in side length is an assumed round figure. Of the device variations included here, unequal size moves the result most, from 15.8 to 17.3 percent. The count also includes every ion that arrives, whatever its depth and whether or not it becomes an active dopant on annealing. If each ion becomes active independently with probability a, then p is replaced by ap in (b). The mean number of active dopants is aμ and, on the wafer, their relative spread is 1/√(aμ), which is larger than the 1/√μ of (b) whenever a is less than 1. The numerical output below lists the main values used in these answers.

Calculated quantities

```
dose = 1.0e+13 ions/cm2; side = 20 nm
square area = 4.00e-12 cm2
mean count = 40.00 ions
standard deviation = 6.325 ions
relative standard deviation = 15.81 percent
wafer diameter = 300 mm
wafer area = 706.9 cm2
ions on wafer = 7.069e+15
p for wafer = 5.66e-15
largest binomial-Poisson difference = 2e-15
P(34 to 46 ions) = 69.6 percent
P(30 ions or fewer) = 6.17 percent
side 10 nm: mean 10.0 ions, relative sd 31.6 percent
side 20 nm: mean 40.0 ions, relative sd 15.8 percent
side 40 nm: mean 160.0 ions, relative sd 7.9 percent
simulation: target side 80 nm, 640 ions
simulation: p = 0.0625, 60000 trials
predicted variance, single ions = 37.50 ions^2
single ions: mean 40.00 ions, var 37.35 ions^2
sideways scattering = 5 nm per axis
scattered: mean 39.98 ions, var 37.08 ions^2
predicted variance, pairs = 75.00 ions^2
pairs: mean 40.02 ions, var 74.77 ions^2
relative sd for pairs on wafer = 22.4 percent
assumed dose spread = 1.0 percent
assumed spread of each side = 1.0 nm
relative sd with dose spread = 15.84 percent
relative sd with side spread = 17.32 percent
relative sd with both = 17.35 percent
beam energy = 10 keV; ion mass = 75 u
current = 1 mA; beam area = 10 cm2
ion flux = 6.242e+14 ions/(cm2 s)
exposure time = 16.0 ms
mean interval between hits on square = 0.401 ms
ion speed = 1.604e+05 m/s
beam distance between those ions = 64 m
repulsion by one charge at 20 nm = 0.072 eV
charge dose = 1.602 uC/cm2
assumed relative permittivity of SiO2 = 3.9
SiO2 field if all charge stayed = 4.64 MV/cm
```
